# Coupled Quasi-Steady Laws for Two Internal-Oxidation Fronts

## One solute, one front

Let a metal contain a single dilute solute A that cannot move, and let oxygen enter through the plane $x=0$. Each A atom binds $a$ oxygen atoms as an oxide $\mathrm{AO}_a$ so stable that practically no free oxygen survives beside unoxidised A. The oxide then occupies $0<x<X$, and the alloy beyond $X$ is untouched.

Amounts are counted per metal atom: $N(x,t)$ is the fraction of dissolved oxygen, $N_s$ its fixed value at the surface, $N_A$ the fraction of A, and $q_A=aN_A$ the oxygen bound per metal atom. The small change of atomic density on oxidation is ignored. With diffusivity $D$, the oxygen flux towards positive $x$, divided by the number density of metal atoms, is $-D\,\partial N/\partial x$.

If $N_s\ll q_A$, the front needs much more oxygen to advance than the matrix needs to fill. The profile has time to become straight, falling from $N_s$ to zero over the distance $X$. An advance $dX$ binds $q_A\,dX$, so

$$q_A\frac{dX}{dt}=\frac{DN_s}{X},\qquad X^2=\frac{2DN_s}{q_A}\,t, \tag{1}$$

for $X(0)=0$. A second solute turns this one balance into two that share an oxygen supply.

## Two solutes and the oxygen level between them

Add an immobile solute B with fraction $N_B$ and a less stable oxide $\mathrm{BO}_b$, and write $q_B=bN_B$. B needs more free oxygen than A before it oxidises, so it does so nearer the surface. The outer front $X_1$ is where B oxidises; the inner front $X_2>X_1$ is where A oxidises. Between them lies a zone with oxidised A and metallic B.

In a dilute solution with constant activity coefficients, B begins to oxidise at the oxygen fraction $N_1$ given by its solubility product $K_B$:

$$N_1^{\,b}N_B=K_B,\qquad N_1=\left(\frac{K_B}{N_B}\right)^{1/b}. \tag{2}$$

Two fronts require $0<N_1<N_s$. If $N_1\ge N_s$, B stays metallic. At $X_2$ the oxygen fraction is set to zero, which needs the equilibrium level of the A oxide to be far below $N_1$.

Equation (2) fixes where oxidation of B begins, but not how much B is oxidised there. Behind $X_1$ the oxygen level rises, and equilibrium leaves a fraction $(N_1/N)^b$ of B dissolved. The two-front law assumes instead that all B is captured at $X_1$. That holds for a threshold sink, in which B has a constant activity until it is used up, and to a good approximation when nearly all of it sits in fine particles of a B-rich phase; the small dissolved fraction in equilibrium with those particles then replaces $N_B$ in (2), while $q_B$ still counts all B. For B in solution, complete capture is an approximation, and its error is found below.

Let $N_s\ll q_A,q_B$. The profile is then straight on each side of $X_1$, and the two fluxes are

$$J_1=\frac{D(N_s-N_1)}{X_1},\qquad J_2=\frac{DN_1}{X_2-X_1}. \tag{3}$$

The outer front keeps the difference between what arrives and what leaves; the inner front keeps all that reaches it:

$$q_B\frac{dX_1}{dt}=\frac{D(N_s-N_1)}{X_1}-\frac{DN_1}{X_2-X_1}, \tag{4}$$

$$q_A\frac{dX_2}{dt}=\frac{DN_1}{X_2-X_1}. \tag{5}$$

The fronts interact through the gap $X_2-X_1$. A narrow gap draws oxygen quickly past the outer front, which slows that front and drives the inner one.

## A conservation law without $N_1$

Multiply (4) by $X_1$, (5) by $X_2$, and add:

$$q_BX_1\dot X_1+q_AX_2\dot X_2
=D(N_s-N_1)+DN_1\frac{X_2-X_1}{X_2-X_1}=DN_s. \tag{6}$$

The threshold has cancelled. Integration gives

$$q_AX_2^2+q_BX_1^2=2DN_st+C, \tag{7}$$

where $C$ is set by the starting depths. The stability of the less stable oxide decides how the sum is divided between the fronts, but not how fast the sum grows.

## The parabolic solution

Equations (4) and (5) contain no length of their own, so look for $X_i^2=2k_it$, for which $X_i\dot X_i=k_i$. Let $r=X_2/X_1>1$, so that $k_2=r^2k_1$. Equation (5) times $X_2$ gives

$$k_2=\frac{DN_1}{q_A}\,\frac{r}{r-1},\qquad
k_1=\frac{k_2}{r^2}=\frac{DN_1}{q_A\,r(r-1)}. \tag{8}$$

Equation (4) times $X_1$ gives

$$q_Bk_1=D(N_s-N_1)-\frac{DN_1}{r-1}. \tag{9}$$

Define

$$s=\frac{N_s-N_1}{N_1},\qquad \beta=\frac{q_B}{q_A}. \tag{10}$$

Insert $k_1$ from (8) into (9) and multiply by $r(r-1)/(DN_1)$. The result is $\beta=sr(r-1)-r$, or

$$F(r)\equiv sr^2-(s+1)r-\beta=0. \tag{11}$$

The product of the two roots is $-\beta/s<0$, so one root is positive. Since $F(1)=-(1+\beta)<0$, that root exceeds 1, as the order of the fronts demands:

$$r_*=\frac{s+1+\sqrt{(s+1)^2+4s\beta}}{2s}. \tag{12}$$

Equations (8) and (12) are the two-front law. Inserting $X_2=r_*X_1$ into (7) with $C=0$ gives an equivalent form of the outer constant,

$$k_1=\frac{DN_s}{q_Ar_*^2+q_B}. \tag{13}$$

The share of incoming oxygen that passes the outer front follows from (3), and then from (11) written as $sr_*(r_*-1)=r_*+\beta$:

$$\frac{J_2}{J_1}=\frac{1}{s(r_*-1)}=\frac{r_*}{r_*+\beta}. \tag{14}$$

## Every start leads to the same ratio

Real fronts need not start in the ratio $r_*$. With $X_2=rX_1$, the speeds are

$$\dot X_1=\frac{DN_1}{q_BX_1}\left(s-\frac1{r-1}\right),\qquad
\dot X_2=\frac{DN_1\,\beta}{q_BX_1(r-1)}, \tag{15}$$

where $1/q_A=\beta/q_B$ was used. Therefore

$$\dot r=\frac{\dot X_2-r\dot X_1}{X_1}
=\frac{DN_1}{q_BX_1^2}\,\frac{\beta+r-sr(r-1)}{r-1}
=-\frac{DN_1\,F(r)}{q_BX_1^2(r-1)}. \tag{16}$$

For $1<r<r_*$, $F$ is negative and $r$ rises; for $r>r_*$ it falls. It cannot stop short of the root: by (7), $X_1^2$ grows no faster than linearly in time, so $\int dt/X_1^2$ diverges. Hence $r\to r_*$ from every start with $r>1$.

To measure the approach by depth, divide (16) by $\dot X_1/X_1$ from (15):

$$\frac{dr}{d\ln X_1}=-\frac{F(r)}{s(r-1)-1}. \tag{17}$$

At the root the denominator equals $\beta/r_*$, by (11). Linearising $F$ there gives

$$r-r_*\propto X_1^{-p},\qquad p=\frac{r_*(2sr_*-s-1)}{\beta}. \tag{18}$$

The denominator of (17) also tells when the outer front moves inward. For $r<1+1/s$ the gap drains oxygen faster than the surface supplies it, and $X_1$ retreats. The equations then assume that the B oxide dissolves again at the same level $N_1$. If dissolution is hindered, they fail for that part of the motion.

## Limiting cases

**A barely stable B oxide.** As $N_1\to N_s$, $s\to0$ and (12) gives $r_*\simeq1/s$. The outer front stays near the surface relative to $X_2$, and (8) gives $k_2\to DN_s/q_A$, the one-solute law (1).

**A very stable B oxide.** As $N_1\to0$, $s\to\infty$ and $r_*\to1$. From $s(r_*-1)=1+\beta/r_*$,

$$r_*-1\simeq\frac{1+\beta}{s}. \tag{19}$$

The fronts merge, and (13) gives $k_1,k_2\to DN_s/(q_A+q_B)$.

**Little B.** For $\beta\to0$ at fixed $N_1$, with $q_B\gg N_s$ still satisfied, $r_*\to1+1/s=N_s/(N_s-N_1)$. The outer front marks the place where the straight profile of the A problem passes through $N_1$.

**Much B.** For $\beta\to\infty$ at fixed $N_1$, (11) gives $r_*^2\simeq\beta/s$. Then $k_2\to DN_1/q_A$, and (13) gives

$$q_Bk_1\to\frac{DN_s}{1+1/s}=D(N_s-N_1).$$

The inner front runs far ahead as if the surface level were $N_1$, and the little oxygen it draws no longer slows the outer front. If $N_B$ itself is varied at fixed $K_B$, $N_1$ changes too, by (2), and these fixed-$N_1$ limits do not describe the whole change.

## When B is dissolved: capture trails the front

Let B be in solution and in equilibrium with its oxide everywhere behind $X_1$. The oxygen bound to B per metal atom is

$$S(N)=q_B\left[1-\left(\frac{N_1}{N}\right)^b\right],\qquad N>N_1, \tag{20}$$

and $S=0$ for $N\le N_1$. $S$ vanishes at $X_1$, so no finite amount is bound there and the flux is continuous. The sink is spread over $0<x<X_1$:

$$\frac{\partial S}{\partial t}=D\frac{\partial^2N}{\partial x^2}. \tag{21}$$

Let $N$ depend on $y=x/X_2$ alone, with $X_2^2=2k_2t$ and $\kappa=k_2/D$. At fixed $x$, $\partial y/\partial t=-y/(2t)$. Equation (21) and the balance $-D\,\partial N/\partial x=q_A\dot X_2$ at the inner front become

$$N''=-\kappa\,y\,\frac{dS}{dN}N',\quad N(0)=N_s,\quad N(1)=0,\quad N'(1)=-\kappa q_A. \tag{22}$$

There is one more condition than a second-order equation needs, and it determines $\kappa$. In the gap the profile is straight, $N=\kappa q_A(1-y)$. It reaches $N_1$ at

$$y_1=\frac{X_1}{X_2}=1-\frac{N_1}{\kappa q_A},\qquad
X_2(X_2-X_1)=\frac{2DN_1}{q_A}t. \tag{23}$$

The parabolic law (8) obeys the same gap relation. The conservation law also has a counterpart. Multiply (21) by $x$ and integrate by parts:

$$\frac{d}{dt}\int_0^{X_1}xS\,dx
=D\left[x\frac{\partial N}{\partial x}-N\right]_0^{X_1}
=-\frac{DN_1X_1}{X_2-X_1}-DN_1+DN_s. \tag{24}$$

The moving limit adds nothing because $S(X_1)=0$. Adding $q_AX_2\dot X_2=DN_1X_2/(X_2-X_1)$ leaves $DN_s$ on the right. In scaled form,

$$\kappa\left[q_A+2\int_0^{y_1}yS\,dy\right]=N_s. \tag{25}$$

Complete capture replaces $S$ by $q_B$, which turns (25) into $G(\kappa)\equiv\kappa(q_A+q_By_1^2)=N_s$, with $y_1(\kappa)$ from (23). For dissolved B, $S<q_B$, so the true $\kappa$ has $G(\kappa)>N_s$. Since $G$ and $y_1$ both increase with $\kappa$, the two-front law underestimates both $X_2$ and the onset depth $X_1$.

The error vanishes as $N_1/N_s\to0$. For $0<y<y_1$, $dS/dN>0$ and $N'<0$, so (22) gives $N''>0$: the profile lies above the continuation of its straight part. With $\epsilon=N_1/(\kappa q_A)=1-y_1$ and $b=1$, the part missing from the integral in (25), relative to $q_B$, is therefore at most

$$2\int_0^{1-\epsilon}\frac{\epsilon\,y}{1-y}\,dy\le2\epsilon\ln\frac1\epsilon. \tag{26}$$

Equation (25) also gives $\kappa q_A\ge N_sq_A/(q_A+q_B)$, because $S\le q_B$, so $\epsilon\to0$ with $N_1/N_s$. By (23) the gap at a given time is proportional to $1/X_2$, so its relative error vanishes as well. The two-front law is thus the leading approximation for dissolved B with $b=1$. Because of its logarithm, the bound (26) falls more slowly than $\epsilon$ itself.

## Oxygen stored in the matrix

Now keep $\partial N/\partial t$ in the diffusion equation, with complete capture at $X_1$. Put $X_i=2g_i\sqrt{Dt}$. The profiles on both sides of $X_1$ are linear in $\operatorname{erf}[x/(2\sqrt{Dt})]$, and the balances become

$$q_Ag_2=\frac{N_1e^{-g_2^2}}{\sqrt\pi\,(\operatorname{erf}g_2-\operatorname{erf}g_1)}, \tag{27}$$

$$q_Bg_1=\frac{e^{-g_1^2}}{\sqrt\pi}\left[\frac{N_s-N_1}{\operatorname{erf}g_1}-\frac{N_1}{\operatorname{erf}g_2-\operatorname{erf}g_1}\right]. \tag{28}$$

For small $g_i$, $\operatorname{erf}g\simeq2g/\sqrt\pi$ and $e^{-g^2}\simeq1$, which restores (4) and (5). The neglected terms are of relative order $g^2=k/(2D)$, hence of first order in $N_s/q$.

This solution was tested against a simulation that conserves oxygen on a grid of 80 cells and tracks no front. For $N_1/N_s=0.2$, $q_A=6N_s$ and $q_B=8N_s$, the simulated depths agreed with those of (27) and (28) to about 0.1%, which is as much as this grid can resolve. With trailing capture and matrix storage, $X_2$ agreed with its similarity solution equally well.

## Example: aluminium and nickel in copper

Take a copper-rich alloy at 1123 K with aluminium as A ($a=3/2$) and nickel as B ($b=1$). The surface is held at the edge of copper-oxide formation, without an external scale. Round parameters of a roughly typical size are $D=10^{-5}\ \mathrm{cm^2/s}$, $N_s=2\times10^{-5}$, $N_A=0.01$, $N_B=0.02$ and $K_B=4\times10^{-8}$. Then

$$N_1=\frac{4\times10^{-8}}{0.02}=2\times10^{-6},\quad s=9,\quad
\beta=\frac{0.020}{0.015}=1.333,$$

$$r_*=\frac{10+\sqrt{100+4(9)(1.333)}}{18}=1.231.$$

From (13) and $k_2=r_*^2k_1$,

$$k_1=\frac{2\times10^{-10}}{0.015(1.231)^2+0.020}=4.68\times10^{-9}\ \mathrm{cm^2/s},\quad
k_2=7.10\times10^{-9}\ \mathrm{cm^2/s}.$$

After 10 h, $t=3.6\times10^4$ s, the depths are $X_1=184\ \mathrm{\mu m}$ (0.0184 cm) and $X_2=226\ \mathrm{\mu m}$ (0.0226 cm). The zone with oxidised aluminium and metallic nickel is 42 µm wide. By (14), 48% of the oxygen passes the outer front. For comparison, the aluminium front would reach 310 µm if nickel did not oxidise, and a merged front would reach 203 µm. The exponent (18) is 11.2, so a small deviation from $r_*$ falls by a factor of about $2^{11.2}\approx2400$ when $X_1$ doubles.

Nickel dissolved in copper is not a threshold sink, and this matters. Solving (22) gives $X_2=246\ \mathrm{\mu m}$ and an onset of nickel oxidation at 207 µm. Relative to these values, the two-front law is 8% too shallow for $X_2$ and 11% too shallow for $X_1$. Half of the nickel is oxidised at a depth of 177 µm, and 10% remains dissolved even at the surface. With $q_A$, $q_B$ and $N_s$ held fixed, the error in $X_2$ shrinks from 8.2% at $N_1/N_s=0.1$ to 2.4% at 0.01 and 0.4% at 0.001.

The other corrections were sized one at a time.

- Matrix storage changes the depths by about 0.01%.
- Solute mobility enriches the oxide. If A diffuses with $D_A$ and its fraction falls to zero at $X_2$, its profile ahead of the front is $N_A[1-\operatorname{erfc}(x/(2\sqrt{D_At}))/\operatorname{erfc}u]$, with $u=X_2/(2\sqrt{D_At})$. The flux of A into the front, $N_A\sqrt{D_A/(\pi t)}\,e^{-u^2}/\operatorname{erfc}u$, divided by the front speed $\dot X_2=u\sqrt{D_A/t}$, is the fraction of A left behind as oxide. Relative to $N_A$, the oxide is therefore enriched by $1/(\sqrt\pi\,u\,e^{u^2}\operatorname{erfc}u)-1$. Rough diffusivities of $3\times10^{-10}$ and $3\times10^{-11}\ \mathrm{cm^2/s}$ for aluminium and nickel give 4% and 0.6%. The nickel value assumes complete capture at $X_1$. If nickel stays partly dissolved behind the onset of its oxidation, its gradient there carries nickel towards the surface, and the region just behind the onset can be depleted by a few per cent instead.
- Oxide particles fill about 5% of the volume. Treated as impermeable spheres, with Maxwell's factor $(1-\phi)/(1+\phi/2)$ on the oxygen flux at volume fraction $\phi$, they reduce the depths by about 4%. This applies the 5% everywhere. The gap holds alumina alone, about 2% by volume, and with that value there the reduction of $X_2$ is about 3%.
- A temperature 10 K higher, at fixed $N_1/N_s$ and with a rough activation energy of 220 kJ/mol for $DN_s$, increases the depths by 11%.
- An oxygen level at the inner front equal to 1% of $N_1$ would reduce $X_2$ by 0.13% if all aluminium were still captured at that front. For dissolved aluminium, capture trails as it does for nickel: the depth measured by the amount of oxide falls by about as much, but the onset of aluminium oxidation lies about 1% deeper.

Internal oxidation of copper–aluminium alloys is a practical route to copper strengthened by fine alumina. The parameters of the example are rough, so the depths are results of the model and not predictions for a particular alloy. Of the assumptions sized here, complete capture of nickel is the one that a real solid solution breaks most strongly, and the uncertainty from a 10 K temperature error is as large. So is that from the rough $K_B$: doubling it changes $X_1$ and $X_2$ of the two-front law by about $-10\%$ and $+8\%$. Fast transport along grain boundaries and along oxide–metal interfaces (which can offset the obstruction by particles), mixed oxides and the effect of nickel diffusion behind $X_1$ on the depths are left out and were not sized. Among the mixed oxides, a stable nickel–aluminium spinel binds nickel at a lower oxygen level than nickel oxide needs, so it can form in the zone where the model has only metallic nickel. The laws also fail if the oxide closes into a continuous layer, because oxygen must then cross the oxide instead of the metal. The full numerical output follows this text.

## Values computed for the example and the checks

```
Temperature: 1123 K; time: 10 h
Oxygen diffusivity D: 1.0e-05 cm2/s
Surface oxygen fraction Ns: 2.0e-05
Solute fractions: N_A = 0.010, N_B = 0.020
Oxygen per solute atom: a = 1.5, b = 1.0
Solubility product K_B: 4.0e-08 (fractions)
Oxygen fraction at outer front N1: 2.00e-06
N1/Ns = 0.100; s = 9.000; beta = 1.3333
Bound oxygen: qA = 0.0150, qB = 0.0200 per metal atom
Depth ratio r = X2/X1: 1.2314
Parabolic constant k1: 4.679e-09 cm2/s
Parabolic constant k2: 7.095e-09 cm2/s
Outer front X1: 183.5 um = 0.01835 cm
Inner front X2: 226.0 um = 0.02260 cm
Zone with only A oxidised, X2-X1: 42.5 um
Share of oxygen passing the outer front: 0.4801
Approach exponent p: formula 11.236, integrated 11.235
Depth if B did not oxidise: 309.8 um
Depth if both oxidised at one front: 202.8 um
Grid simulation / similarity solution (N1/Ns=0.2, qA=6Ns, qB=8Ns):
  complete capture: X1 0.9994, X2 1.0002
  trailing capture: X2 1.0000
Trailing capture of dissolved B, example:
  inner front X2: 246.1 um; onset of B oxidation X1: 207.1 um
  depth where half of B is oxidised: 177.4 um
  B still dissolved at the surface: 10.0 %
  error of closed law: X1 -11.37 %, X2 -8.16 %
  error in X2 at N1/Ns = 0.100: -8.162 %
  error in X2 at N1/Ns = 0.010: -2.367 %
  error in X2 at N1/Ns = 0.001: -0.382 %
Matrix storage, error: X1 0.0113 %, X2 0.0087 %
Rough solute diffusivities: A 3e-10, B 3e-11 cm2/s
Oxide enrichment by mobility: A 3.93 %, B 0.63 %
Rough molar volumes: 26, 11, 7 cm3/mol (Al2O3, NiO, Cu)
Oxide volume fraction: 5.00 %; depth change: -3.73 %
Rough activation energy of D*Ns: 220 kJ/mol
Depth change for +10 K at fixed N1/Ns: 10.96 %
X2 change if inner oxygen level is 1 % of N1: -0.1302 %
```
